# Finding the Fermi Level in a Gap with Methfessel-Paxton and Cold Smearing: verification in Python

```python
# Under test: in an undoped system with a gap of many sigma, the residual R(mu)=N(mu)-Ne
# has three roots for first-order Methfessel-Paxton (mp1); for cold smearing it has one
# spurious root and a small positive minimum near midgap. Without a tolerance on R, bisection finds only upward
# crossings; Gaussian bisection followed by Newton minimization of R^2 finds the midgap
# solution. In a gap of only a few sigma the cold search can end at the edge root, even
# where the positive minimum still exists.
# x=(mu-eps)/sig, f occupation, d=f', d1=f'', Phi=int f dx, G=gap/sig, w weights,
# ev/ec valence/conduction levels (eV), dn doping, u dimerization (nm), dv/dc=d eps/du.
import numpy as np
from scipy.special import erfc, eval_hermite
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy import constants as sc
SP, R2 = np.sqrt(np.pi), np.sqrt(2.0)

def kern(kind, x):  # f, f-1, d, d1, Phi
    y = x - 1/R2 if kind == 'cold' else x
    e = np.exp(-y*y); a = erfc(-y)/2; b = -erfc(y)/2
    if kind == 'gauss':
        return a, b, e/SP, -2*y*e/SP, x*a + e/(2*SP)
    if kind == 'mp1':
        c = y*e/(2*SP)
        return a+c, b+c, (1.5-y*y)*e/SP, y*(2*y*y-5)*e/SP, x*a + e/(4*SP)
    c = e/(R2*SP)
    return a+c, b+c, (1-R2*y)*e/SP, (2*R2*y*y-2*y-R2)*e/SP, x*a + e/(2*SP)

defs = {'gauss': lambda x: np.exp(-x*x)/SP,
        'mp1': lambda x: (1-eval_hermite(2, x)/4)*np.exp(-x*x)/SP,
        'cold': lambda x: (2-R2*x)*np.exp(-(x-1/R2)**2)/SP}
for kd, dl in defs.items():
    for x in (-2.3, -0.4, 0.9, 2.6):
        f, g, d, d1, ph = kern(kd, x)
        assert abs(f-quad(dl, -12, x)[0]) < 1e-10 and abs(g+quad(dl, x, 13)[0]) < 1e-10
        assert abs(d-dl(x)) < 1e-13 and abs(d1-(dl(x+1e-5)-dl(x-1e-5))/2e-5) < 1e-8
        assert abs(ph-quad(lambda t: (x-t)*dl(t), -12, x)[0]) < 1e-10
x1 = brentq(lambda x: kern('mp1', x)[1], 0.1, 1.2)
x0 = brentq(lambda x: kern('cold', x)[1], 0.1, 1.4)
for kd, xm in (('mp1', np.sqrt(1.5)), ('cold', R2)):
    o = minimize_scalar(lambda x: -kern(kd, x)[0], bounds=(0, 3), method='bounded', options={'xatol': 1e-10})
    assert abs(o.x-xm) < 1e-6
xp, xn = 1/R2+(1+5**.5)/(2*R2), 1/R2+(1-5**.5)/(2*R2)
fd1 = lambda x: defs['cold'](x+1e-5)-defs['cold'](x-1e-5)
assert abs(brentq(fd1, 1, 3)-xp) < 1e-7 and abs(brentq(fd1, -1, 1)-xn) < 1e-7
gm = kern('mp1', np.sqrt(1.5))[1]
print(f"mp1: f=1 at x1 = {x1:.4f}, max overshoot = {gm:.4f}")
print(f"cold: f=1 at x0 = {x0:.4f}, max overshoot = {kern('cold', R2)[1]:.4f}")
print(f"cold: d1=0 at x = {xn:.4f}, {xp:.4f}")

class System:
    def __init__(s, ev, wv, ec, wc, sig, dn=0.0, dv=None, dc=None):
        s.ev, s.wv, s.ec, s.wc, s.sig, s.dn, s.dv, s.dc = ev, wv, ec, wc, sig, dn, dv, dc
    def both(s, k, mu):
        return kern(k, (mu-s.ev)/s.sig), kern(k, (mu-s.ec)/s.sig)
    def res(s, k, mu):
        a, b = s.both(k, mu)
        return (s.wv@a[1]+s.wc@b[0]-s.dn, (s.wv@a[2]+s.wc@b[2])/s.sig, (s.wv@a[3]+s.wc@b[3])/s.sig**2)
    def span(s):
        return s.ev.min()-5*s.sig, s.ec.max()+5*s.sig
    def bisect(s, k, lo, hi, eps=0.0):
        while hi-lo > 1e-14:
            m = (lo+hi)/2; r = s.res(k, m)[0]
            if abs(r) <= eps: return m
            lo, hi = (m, hi) if r < 0 else (lo, m)
        return (lo+hi)/2
    def newton(s, k, mu, eps=0.0):
        for n in range(500):
            r, r1, r2 = s.res(k, mu)
            if abs(r) <= eps: return mu, n
            st = float(np.clip(-r*r1/abs(r1*r1+r*r2), -s.sig, s.sig)); mu += st
            if abs(st) < 1e-12*s.sig: return mu, n+1
        return mu, 500
    def protocol(s, k, eps=0.0, br=None):
        lo, hi = br or s.span()
        mu, n = s.newton(k, s.bisect('gauss', lo, hi, eps), eps)
        return (mu, n) if abs(s.res(k, mu)[0]) < 1e-2 else (s.bisect(k, lo, hi, eps), n)
    def roots(s, k):
        m = np.arange(s.span()[0]+0.0137*s.sig, s.span()[1], s.sig/40)
        sg = np.sign([s.res(k, t)[0] for t in m])
        return [brentq(lambda t: s.res(k, t)[0], m[i], m[i+1], xtol=1e-14)
                for i in np.nonzero(sg[:-1]*sg[1:] < 0)[0]]
    def occdev(s, k, mu):
        a, b = s.both(k, mu); return max(abs(a[1]).max(), abs(b[0]).max())
    def free(s, k, mu):
        a, b = s.both(k, mu); return -s.sig*(s.wv@a[4]+s.wc@b[4]) + mu*(s.wv.sum()+s.dn)
    def mom(s, k, mu, j):
        a, b = s.both(k, mu); return s.wv@(a[j]*s.dv)+s.wc@(b[j]*s.dc), s.wv@a[j]+s.wc@b[j]

two = lambda G, wv, wc: System(np.array([-G/2]), np.array([wv]), np.array([G/2]), np.array([wc]), 1.0)
n24, n25 = len(two(2.4, 1., 1.).roots('mp1')), len(two(2.5, 1., 1.).roots('mp1'))
assert (n24, n25) == (1, 3)
print(f"equal levels mp1: roots {n24} at G=2.4, {n25} at G=2.5; sqrt6 = {6**.5:.4f}")
L = np.log(3.0); steps = {}
for G in (12.0, 24.0):
    S = two(G, 3., 1.)
    sg = S.bisect('gauss', *S.span()); sm = S.protocol('mp1')[0]; sco, steps[G] = S.protocol('cold')
    ag, am, ac = L/(2*G)*(1-2/G**2), L/(2*G)*(1+2/G**2), 1/R2+L/(2*G)-R2/G**2
    rat = S.res('cold', sco)[0]/(np.sqrt(6/np.pi)*np.exp(-G*G/4))
    assert abs(sg-ag) < 20/G**5 and abs(sm-am) < 20/G**5 and abs(sco-ac) < 2/G**3 and abs(rat-1) < 3/G**2
    print(f"weights 3:1, G={G:.0f}: s exact gauss {sg:.6f} mp1 {sm:.6f} cold {sco:.6f}")
    print(f"  asymptotic gauss {ag:.6f} mp1 {am:.6f} cold {ac:.6f}")
    print(f"  Rmin/asymptote {rat:.4f}, cold Newton steps {steps[G]}, sqrt2*G {R2*G:.1f}")
assert abs(steps[24.0]-steps[12.0]-R2*12) < 2.5

t0, al, u0, t3, nk, sig = 2.0, 50.0, 0.005, 0.5, 48, 0.15
def chain(u, sg, dn=0.0):
    c = np.cos(2*np.pi*np.arange(nk)/nk); ta, tb = t0+al*u, t0-al*u
    h = np.sqrt(ta*ta+tb*tb+2*ta*tb*c); dh = al*(ta-tb)*(1-c)/h; w = np.full(nk, 2/nk)
    return System(-2*t3*c-h, w, -2*t3*c+h, w, sg, dn, -dh, dh)
def ring(u):
    H = np.zeros((2*nk, 2*nk))
    for n in range(nk):
        m = (n+1) % nk
        for i, j, t in ((2*n, 2*n+1, t0+al*u), (2*n+1, 2*m, t0-al*u), (2*n, 2*m, t3), (2*n+1, 2*m+1, t3)):
            H[i, j] -= t; H[j, i] -= t
    return np.linalg.eigvalsh(H)
S = chain(u0, sig); ev, ec = S.ev.max(), S.ec.min(); G = (ec-ev)/sig
assert np.allclose(ring(u0), np.sort(np.r_[S.ev, S.ec]), atol=1e-11)
fins = -S.wv@S.dv
assert abs(fins+(ring(u0+1e-6)[:nk].sum()-ring(u0-1e-6)[:nk].sum())*(2/nk)/2e-6) < 1e-5
nN = sc.e*1e18
print(f"chain: t0 {t0} eV, alpha {al} eV/nm, u {u0} nm, t3 {t3} eV, nk {nk}, w {2/nk:.5f}")
print(f"sigma {sig} eV, ev {ev:.4f} eV, ec {ec:.4f} eV, G {G:.4f}")
print(f"insulator force {fins:.6f} eV/nm = {fins*nN:.6f} nN")
gfar = 2*kern('mp1', G-np.sqrt(1.5))[1]
assert 2/nk*gm > gfar
print(f"three-root condition: w*gmax {2/nk*gm:.3e} > W*g {gfar:.3e}")
wm = (ev+np.sqrt(1.5)*sig, ec-np.sqrt(1.5)*sig); wc = (ev+xp*sig, ec+xn*sig)
print(f"windows: mp1 {wm[0]:.4f}..{wm[1]:.4f} eV, cold {wc[0]:.4f}..{wc[1]:.4f} eV")
assert np.all(np.diff([S.res('mp1', m)[0] for m in np.linspace(*wm, 200)]) < 0)
assert np.all(np.diff([S.res('cold', m)[0] for m in np.linspace(*wc, 200)], 2) > 0)
assert min(S.res('cold', m)[0] for m in np.linspace(ev+x0*sig, ec+1, 300)) > 0
rm, rc, rg = S.roots('mp1'), S.roots('cold'), S.roots('gauss')
assert (len(rm), len(rc), len(rg)) == (3, 1, 1) and rc[0] < ev+x0*sig
mug = S.bisect('gauss', *S.span()); (mm, nm), (mc, nc) = S.protocol('mp1'), S.protocol('cold')
om = minimize_scalar(lambda m: S.res('cold', m)[0], bounds=wc, method='bounded', options={'xatol': 1e-11})
assert abs(mug-rg[0]) < 1e-10 and abs(mm-rm[1]) < 1e-10 and abs(mc-om.x) < 1e-6
assert wm[0] < mug < wm[1] and wc[0] < mug < wc[1]
print(f"Gaussian root {mug:.6f} eV, offset from midgap {(mug-(ev+ec)/2)/sig:.4f} sigma")
print(f"R at start: mp1 {S.res('mp1', mug)[0]:.3e}, cold {S.res('cold', mug)[0]:.3e}")
print(f"protocol mp1 {mm:.6f} eV in {nm} steps; cold {mc:.6f} eV in {nc} steps")

def check(k, mu, sg, is_min):  # force and Fermi-level shift against finite differences
    A = chain(u0, sg); h = 1e-6; out = []
    for u in (u0+h, u0-h):
        B = chain(u, sg); m = B.newton(k, mu)[0]; out.append((m, B.free(k, m)))
    num, den = A.mom(k, mu, 3 if is_min else 2); mp = num/den
    hf = A.mom(k, mu, 0)[0]; extra = A.res(k, mu)[0]*mp
    assert abs((out[0][0]-out[1][0])/(2*h)-mp) < 1e-4
    assert abs((out[0][1]-out[1][1])/(2*h)-(hf-extra)) < 5e-6
    return -hf, mp, extra
err = {}
for nme, k, mu, mn in (('mp1 low', 'mp1', rm[0], 0), ('mp1 mid', 'mp1', mm, 0), ('mp1 high', 'mp1', rm[2], 0),
                       ('cold root', 'cold', rc[0], 0), ('cold min', 'cold', mc, 1)):
    F, mp, ex = check(k, mu, sig, mn); err[nme] = F-fins; r = S.res(k, mu)
    print(f"{nme}: mu {mu:.6f} eV, R {r[0]:.2e}, dN/dmu {r[1]:.3e} 1/eV, max occ error {S.occdev(k, mu):.2e}")
    print(f"  force error {F-fins:.3e} eV/nm = {(F-fins)*nN:.3e} nN, dmu/du {mp:.4f} eV/nm")
assert abs(err['mp1 mid'])*20 < min(abs(err['mp1 low']), abs(err['mp1 high']))
assert abs(err['cold min'])*20 < abs(err['cold root'])
W = chain(u0, 0.2); mw = W.protocol('cold')[0]; F, mp, ex = check('cold', mw, 0.2, 1)
assert abs(ex) > 1e-4
print(f"sigma 0.2 eV cold min {mw:.6f} eV: R {W.res('cold', mw)[0]:.3e}, dmu/du {mp:.4f}, R*dmu/du {ex:.3e} eV/nm")

rng = np.random.default_rng(1); brs = list(zip(rng.uniform(-8, 0, 100), rng.uniform(2, 6, 100)))
hit = [int(np.argmin(abs(np.array(rm)-S.bisect('mp1', *b)))) for b in brs]
cnt = [hit.count(i) for i in range(3)]
assert cnt[1] == 0 and cnt[0] > 0 and cnt[2] > 0
print(f"mp1 bisection, 100 brackets: low {cnt[0]}, mid {cnt[1]}, high {cnt[2]}")
T = chain(u0, 0.05)
for k in ('mp1', 'cold'):
    bad = sum(T.occdev(k, T.bisect(k, *b, eps=1e-10)) > 1e-8 for b in brs)
    worst = max(T.occdev(k, T.protocol(k, 1e-10, b)[0]) for b in brs)
    assert 0 < bad < 100 and worst < 1e-8
    print(f"sigma 0.05 eV, tol 1e-10, {k}: bisection at edge {bad}/100; protocol occ error <= {worst:.1e}")

D = chain(u0, sig, 1e-3); rd = D.roots('cold'); md, nd = D.protocol('cold')
ncond = D.wc@D.both('cold', md)[1][0]
assert len(rd) == 3 and abs(md-rd[2]) < 1e-9 and abs(ncond/1e-3-1) < 1e-2
print("doping 1e-3, cold roots " + ", ".join(f"{r:.6f}" for r in rd) + " eV")
print(f"  start {D.bisect('gauss', *D.span()):.6f} eV, protocol {md:.6f} eV, {nd} steps, n_cond {ncond:.4e}")
M = chain(u0, sig, 0.2)
for k in ('mp1', 'cold'):
    mu, n = M.protocol(k); assert abs(M.res(k, mu)[0]) < 1e-10
    assert min(abs(np.array(M.roots(k))-mu)) < 1e-9
    print(f"doping 0.2, {k}: mu {mu:.6f} eV in {n} steps")
scrit = next(s for s in np.arange(0.2, 1.5, 0.01)
             if min(chain(u0, s).res('cold', m)[1] for m in np.linspace(ev, ec, 101)) > 0)
Z = chain(u0, scrit+0.05); mz = Z.protocol('cold')[0]; rz = Z.roots('cold')
assert len(rz) == 1 and abs(mz-rz[0]) < 1e-9
print(f"cold minimum gone at sigma {scrit:.2f} eV (0.01 eV scan), G {(ec-ev)/scrit:.2f}")
print(f"sigma {scrit+0.05:.2f} eV: protocol returns root {mz:.6f} eV")
print("verified")
```

It prints:

```
mp1: f=1 at x1 = 0.8419, max overshoot = 0.0355
cold: f=1 at x0 = 0.9211, max overshoot = 0.0833
cold: d1=0 at x = 0.2701, 1.8512
equal levels mp1: roots 1 at G=2.4, 3 at G=2.5; sqrt6 = 2.4495
weights 3:1, G=12: s exact gauss 0.045165 mp1 0.046457 cold 0.743528
  asymptotic gauss 0.045140 mp1 0.046411 cold 0.743061
  Rmin/asymptote 0.9926, cold Newton steps 20, sqrt2*G 17.0
weights 3:1, G=24: s exact gauss 0.022809 mp1 0.022969 cold 0.727608
  asymptotic gauss 0.022808 mp1 0.022967 cold 0.727539
  Rmin/asymptote 0.9980, cold Newton steps 37, sqrt2*G 33.9
chain: t0 2.0 eV, alpha 50.0 eV/nm, u 0.005 nm, t3 0.5 eV, nk 48, w 0.04167
sigma 0.15 eV, ev 0.5000 eV, ec 1.5000 eV, G 6.6667
insulator force 39.647009 eV/nm = 6.352151 nN
three-root condition: w*gmax 1.477e-03 > W*g 4.084e-13
windows: mp1 0.6837..1.3163 eV, cold 0.7777..1.5405 eV
Gaussian root 0.999203 eV, offset from midgap -0.0053 sigma
R at start: mp1 -1.103e-08, cold 1.464e-05
protocol mp1 0.998989 eV in 3 steps; cold 1.100113 eV in 12 steps
mp1 low: mu 0.593264 eV, R 2.45e-16, dN/dmu 1.397e-01 1/eV, max occ error 7.05e-02
  force error -3.839e-02 eV/nm = -6.150e-03 nN, dmu/du -99.0616 eV/nm
mp1 mid: mu 0.998989 eV, R -1.06e-22, dN/dmu -5.132e-05 1/eV, max occ error 1.34e-05
  force error 1.187e-04 eV/nm = 1.901e-05 nN, dmu/du 0.0754 eV/nm
mp1 high: mu 1.407173 eV, R -3.51e-18, dN/dmu 1.628e-01 1/eV, max occ error 7.17e-02
  force error -5.578e-02 eV/nm = -8.937e-03 nN, dmu/du 99.3898 eV/nm
cold root: mu 0.594711 eV, R -1.56e-17, dN/dmu 2.573e-01 1/eV, max occ error 1.46e-01
  force error -1.010e-01 eV/nm = -1.618e-02 nN, dmu/du -98.4772 eV/nm
cold min: mu 1.100113 eV, R 5.37e-07, dN/dmu -2.541e-20 1/eV, max occ error 6.16e-06
  force error 1.405e-06 eV/nm = 2.251e-07 nN, dmu/du 2.1272 eV/nm
sigma 0.2 eV cold min 1.126729 eV: R 8.472e-05, dmu/du 5.1186, R*dmu/du 4.336e-04 eV/nm
mp1 bisection, 100 brackets: low 51, mid 0, high 49
sigma 0.05 eV, tol 1e-10, mp1: bisection at edge 42/100; protocol occ error <= 2.2e-09
sigma 0.05 eV, tol 1e-10, cold: bisection at edge 30/100; protocol occ error <= 2.2e-09
doping 1e-3, cold roots 0.598723, 0.850359, 1.326818 eV
  start 1.272740 eV, protocol 1.326818 eV, 7 steps, n_cond 1.0000e-03
doping 0.2, mp1: mu 1.747056 eV in 4 steps
doping 0.2, cold: mu 1.746163 eV in 4 steps
cold minimum gone at sigma 0.43 eV (0.01 eV scan), G 2.33
sigma 0.48 eV: protocol returns root 0.785587 eV
verified
```
